\section*{Stable Tsu-Esaki tunnelling current from finite bias to zero bias}

\section{The decision: one current routine or two}

A compact model or device solver for a memory cell calls its tunnelling routine at programming bias, at read bias and near equilibrium. The implementer must decide whether one routine can serve all three, or whether a separate ohmic formula must take over at small voltage. One routine suffices if the supply function and the barrier exponent are both rewritten before they are coded. The current then vanishes linearly in floating-point arithmetic, as it does in the model.

\section{Model and supply function}

Two identical free-electron electrodes, of mass $m$ and Fermi energy $E_F$ above the band bottom, enclose a film of thickness $d$. The right Fermi level and band bottom lie $qV$ below the left ones, with $q>0$. Positive $J$ denotes net electron flow from left to right, counted as positive charge. The transmission $T(E,V)$ is assumed to depend only on $E$, the energy of motion normal to the film, measured from the left band bottom. With spin included,
\begin{equation}
J=\frac{2q}{(2\pi)^3}\int d^3k\,v_x\,T(E,V)\,(f_L-f_R).
\end{equation}
Use $v_x\,dk_x=dE/\hbar$ and, for the lateral energy $\epsilon=\hbar^2k_\parallel^2/2m$, $d^2k_\parallel=(2\pi m/\hbar^2)\,d\epsilon$. The constants combine to
\begin{equation}
\frac{2q}{8\pi^3}\,\frac1\hbar\,\frac{2\pi m}{\hbar^2}=\frac{qm}{2\pi^2\hbar^3}\equiv C .
\end{equation}
Define
\begin{equation}
a=\frac{E_F-E}{kT},\qquad v=\frac{qV}{kT},\qquad \sigma(x)=\frac1{1+e^{-x}} .
\end{equation}
The product $kT$ always means thermal energy; $T(E,V)$ is the transmission. The lateral integral of the left Fermi function is
\begin{equation}
\int_0^\infty\!\frac{d\epsilon}{1+e^{\epsilon/kT-a}}
=\Big[-kT\ln\!\big(1+e^{a-\epsilon/kT}\big)\Big]_0^\infty=kT\ln(1+e^a).
\end{equation}
The right electrode gives the same with $a-v$ in place of $a$. Hence
\begin{equation}
J=C\,kT\int_{E_0}^{\infty}T(E,V)\,N(a,v)\,dE,\qquad
N=\ln\frac{1+e^a}{1+e^{a-v}},
\label{J}
\end{equation}
where $E_0=\max(0,-qV)$ is the higher band bottom.

\section{Stable forms of the supply function}

Coded as written, $N$ fails in three ways. In double precision $e^a$ overflows above $a\simeq709.8$, and infinity divided by infinity is undefined. Below $a\simeq-36.7$, $1+e^a$ rounds to 1 and $N$ becomes zero. At small $v$ the quotient is close to 1, so its rounding error, of order $u=2.2\times10^{-16}$, must be compared with $v$.

\subsection{Form A}

Invert the quotient and separate the 1:
\begin{equation}
\frac{1+e^{a-v}}{1+e^a}=1+\frac{e^a(e^{-v}-1)}{1+e^a}
=1+(e^{-v}-1)\,\sigma(a).
\end{equation}
With the library functions $\mathrm{expm1}(x)=e^x-1$ and $\mathrm{log1p}(x)=\ln(1+x)$,
\begin{equation}
N=-\mathrm{log1p}\big[\mathrm{expm1}(-v)\,\sigma(a)\big].
\label{A}
\end{equation}
For $v\ge0$ no overflow does harm: if $e^{-a}$ overflows in $\sigma(a)$, the result is zero, which is correct to within $10^{-308}$. To see when rounding is amplified, let $x=e^{-N}-1$ be the argument of log1p. A relative error in $x$ is multiplied by
\begin{equation}
\left|\frac{x}{(1+x)\ln(1+x)}\right|=\frac{e^N-1}{N},
\end{equation}
which increases with $N$. If $v\le1$, then $N\le v\le1$ and the factor is at most $e-1=1.72$. If $a\le0$, then $N\le\ln2$ and it is at most $1/\ln2=1.44$. When $a$ and $v$ are both large, $x$ approaches $-1$ and form A fails.

\subsection{Form B}

For the remaining region, $a>0$ and $v>1$, use
\begin{equation}
\ln(1+e^x)=\max(x,0)+\mathrm{log1p}(e^{-|x|}).
\end{equation}
Subtracting the expression at $a-v$ from that at $a$, and noting $a-\max(a-v,0)=\min(a,v)$, gives
\begin{equation}
N=\min(a,v)+\mathrm{log1p}(e^{-a})-\mathrm{log1p}(e^{-|a-v|}).
\label{B}
\end{equation}
The subtraction is mild. $N$ grows with both arguments, since $\partial_aN=\sigma(a)-\sigma(a-v)>0$ and $\partial_vN=\sigma(a-v)>0$. It therefore exceeds $N(0,1)=0.380$ here. The last term is at most $\ln2$, so the magnitudes of the three terms add up to at most $N+2\ln2$, which is less than $5N$.

\subsection{Reverse bias and accuracy}

Writing $N$ as a difference of two logarithms shows that
\begin{equation}
N(a,v)=-N(a-v,-v),
\label{rev}
\end{equation}
so a negative $v$ is handled by exchanging the electrodes.

The forms were compared with 330-digit logarithms at 1200 pairs, with $|v|$ from $10^{-20}$ to $10^3$ and $a$ from $-600$ to about 1500. The largest relative error was $4.4\times10^{-16}$ for forward bias and $5.3\times10^{-14}$ for reverse bias. The larger value has the size expected from rounding $a-v$: near $-600$ this rounding can reach $5.7\times10^{-14}$, and in the exponential tail an absolute error in the argument becomes a relative error in $N$.

The voltage must enter as $v=qV/kT$. If it is recovered by subtracting Fermi levels near 5 eV, whose floating-point spacing is $8.9\times10^{-16}$ eV, rounding one level can already change a bias of $10^{-13}$ V by 0.4\%.

\section{The second cancellation: the barrier exponent}

In the WKB approximation $T=e^{-\Theta}$, with $\Theta=2\beta\int\sqrt{h(x)}\,dx$ over the forbidden region and $\beta=\sqrt{2m_{\rm ox}}/\hbar$. For a barrier $\phi$ above the left Fermi level, $h(x)=h_1-qVx/d$, with face values
\begin{equation}
h_1=E_F+\phi-E,\qquad h_2=h_1-qV .
\end{equation}
If both are positive,
\begin{equation}
\int_0^d\!\sqrt{h}\,dx=\frac{2d}{3qV}\big(h_1^{3/2}-h_2^{3/2}\big),
\end{equation}
which is $0/0$ at zero bias. Put $s_i=\sqrt{h_i}$, so that $qV=s_1^2-s_2^2$, and cancel the common factor $s_1-s_2$:
\begin{equation}
\Theta=\frac{4\beta d}{3}\,\frac{s_1^2+s_1s_2+s_2^2}{s_1+s_2}.
\label{theta}
\end{equation}
All terms are now positive. At $V=0$, $s_1=s_2=s$ and $\Theta=2\beta ds$, the rectangular-barrier result.

If $h_2<0<h_1$, the forbidden region ends at $x_t=d\,h_1/qV$, and the integral is $\tfrac23x_ts_1$. This is Eq.~(\ref{theta}) with $s_2=0$, multiplied by the forbidden fraction $x_t/d$. In reverse bias the larger face height takes the place of $h_1$. Above the barrier, $T=1$.

\section{Why the current vanishes linearly}

Since $\sigma$ is the derivative of $\ln(1+e^x)$,
\begin{equation}
N(a,v)=\int_{a-v}^{a}\sigma(x)\,dx .
\end{equation}
Because $\sigma$ increases, $v\,\sigma(a-v)\le N\le v\,\sigma(a)$ for $v>0$. Moreover,
\begin{equation}
\frac{\sigma(a-v)}{\sigma(a)}=\frac{1+e^{-a}}{1+e^{v-a}}
=e^{-v}\,\frac{e^v+e^{v-a}}{1+e^{v-a}}\ge e^{-v},
\end{equation}
and therefore
\begin{equation}
e^{-v}\le\frac{N(a,v)}{v\,\sigma(a)}\le1 .
\label{bound}
\end{equation}
Insert this in Eq.~(\ref{J}) and use $kT\,v=qV$. For $V>0$,
\begin{equation}
e^{-v}\,qC\,K(V)\le\frac JV\le qC\,K(V),\qquad
K(V)=\int_0^\infty T(E,V)\,\sigma(a)\,dE .
\end{equation}
As $V\to0$, $T(E,V)\to T(E,0)$ at each energy. Since $T\le1$ and $\sigma(a)$ is integrable, the integral converges too, and
\begin{equation}
\frac JV\to G=\frac{q^2m}{2\pi^2\hbar^3}\int_0^\infty T(E,0)\,\sigma(a)\,dE .
\label{G}
\end{equation}

For negative bias, shift the energy origin to the other band bottom. This exchanges $h_1$ and $h_2$, which leaves $\Theta$ unchanged, while Eq.~(\ref{rev}) reverses the sign of $N$. Thus $J(-V)=-J(V)$, and the limit is the same from both sides.

\subsection{The first correction}

Use the energy $E'=E+qV/2$, measured from the average of the two band bottoms. The face heights become $H\pm qV/2$ with $H=E_F+\phi-E'$, so $T$ is even in $V$. The arguments of the two logarithms become $b\pm v/2$ with $b=(E_F-E')/kT$, so $N$ is odd. The integrand is then $V$ times an even function, and $J/(GV)-1$ starts at order $V^2$. Two edge effects modify this. At the barrier top the WKB transmission is not smooth, which adds a term of order $V^2\ln|V|$; it is weighted by the thermal tail and is negligible in the example below. The other effect comes from the lower limit, $E'=q|V|/2$. Removing that strip contributes approximately
\begin{equation}
-\frac{q|V|}{2}\,\frac{T(0,0)}{K(0)}
\label{strip}
\end{equation}
for a degenerate electrode. It arises because the WKB transmission does not vanish at the band bottom.

If the barrier is frozen at its zero-bias shape, $T$ is no longer even in these variables. Expanding $N=v\sigma(a)-\tfrac12v^2\sigma'(a)+\dots$ and integrating by parts, with the band-bottom term dropped, gives
\begin{equation}
\frac{J}{GV}-1\simeq-\frac{qV}{2}\,
\frac{\int T'(E,0)\,\sigma\,dE}{\int T(E,0)\,\sigma\,dE},
\label{frozen}
\end{equation}
where $T'=\partial T/\partial E$. The conductance is unchanged, but the approach to it is slower.

\section{Algorithm and cost}

Energies are in eV and $V$ is in volts, so $qV$ has the numerical value $V$. The constants must match: with $q$, $m$ and $\hbar$ in SI units, the listing needs $C=q^3m/(2\pi^2\hbar^3)$, in A\,m$^{-2}$eV$^{-2}$, and $\beta=\sqrt{2m_{\rm ox}q}/\hbar$, in m$^{-1}$eV$^{-1/2}$.

\begin{verbatim}
supply(a, v):
  if v < 0: return -supply(a - v, -v)
  if v <= 1 or a <= 0:
    return -log1p(expm1(-v) * sigma(a))
  return min(a,v) + log1p(exp(-a))
                  - log1p(exp(-abs(a-v)))

exponent(E, V):
  h1 = EF + phi - E;  h2 = h1 - V
  if max(h1,h2) <= 0: return 0
  s1 = sqrt(max(h1,0)); s2 = sqrt(max(h2,0))
  frac = 1
  if min(h1,h2) < 0: frac = max(h1,h2)/abs(V)
  return (4/3)*beta*d*frac
         * (s1*s1 + s1*s2 + s2*s2)/(s1 + s2)

current(V):
  low  = max(0, -V)
  high = EF + max(0, -V) + 40*kT
  split [low, high] into panels no wider than kT
  sum weight*exp(-exponent(E,V))*supply((EF-E)/kT, V/kT)
      over 8 Gauss points per panel
  return C * kT * sum
\end{verbatim}

The panel width follows from the analytic structure of $N$: its nearest singularities lie at distance $\pi kT$ from the real energy axis. The cost is proportional to $E_F/kT+40$. For $E_F=5$ eV this means 234 panels, or 1872 energies, at 300 K, and 794 panels at 77 K. States many decay energies below the Fermi level may be cut off to save work, once their contribution has been bounded.

The fixed grid has limits. A transmission resonance narrower than a panel needs local refinement. At high bias the turning point may reach the exit face at a populated energy; $\Theta$ then has a weak singularity at $h_2=0$, and a panel edge should be placed there. The cutoff of $40\,kT$ suits tunnelling near the Fermi level. If emission over the barrier carries the current, the grid must extend past the barrier top. At zero bias $\Theta$ has a square-root singularity there, so a panel edge should be placed at the top and the panels just below it refined. Without this, $G$ is about 3\% too low on the 234-panel grid for $\phi=0.5$ eV, $d=10$ nm, $m_{\rm ox}=0.2\,m_0$ and $E_F=5$ eV at 300 K. The size and sign of the error depend on where the top falls inside a panel: 240 panels give $+5\%$. An edge at the top alone reduces it to about 0.02\%.

\section{Example: a pristine TiN/HfO$_2$/TiN cell}

Take rough typical parameters: $d=3.0$ nm, $\phi=2.0$ eV, $m_{\rm ox}=0.2\,m_0$, $E_F=5.0$ eV and $m=m_0$. At 300 K, $kT=0.025852$ eV. The zero-bias exponent at the Fermi level is 19.441, so $T=e^{-19.441}=3.60\times10^{-9}$. Equation~(\ref{G}) gives $G=12.94$ S/cm$^2$. At 0.1 V,
\begin{equation}
J=12.938\times0.1\times(1+0.00989)=1.307\ \mathrm{A/cm^2}.
\end{equation}
Direct integration of the Fermi functions in $k$ space, without the supply function, gives the same $G$ and the same $J(0.1\,\mathrm V)$ to all seven printed digits. Halving the panels changes $G$ and $J(0.5\,\mathrm V)$ by no more than about $10^{-16}$, relative to their values. These agreements measure numerical error, not the accuracy of the model.

\subsection{Reading the approach to zero}

The deviation $J/(GV)-1$ is 0.272 at 0.5 V, $9.89\times10^{-3}$ at 0.1 V and $9.86\times10^{-5}$ at 0.01 V. The last two differ by a factor of 100.4, close to the 100 of a purely quadratic law.

Its coefficient can be estimated. Near the Fermi level, $\ln T$ has slope $s=19.441/(2\times2.0)=4.86$ per eV. Treating $s$ as constant, the bias window contributes $\sinh(sV/2)/(sV/2)-1\simeq s^2V^2/24=0.98\,V^2$. Averaging $\sqrt h$ across the tilted barrier lowers $\Theta$ by the fraction $V^2/(96\phi^2)$, which adds $0.05\,V^2$. The sum, $1.03\,V^2$, is close to the computed $0.986\,V^2$.

At $10^{-6}$ V the printed deviation is $8.86\times10^{-13}$, visibly below the quadratic value $9.86\times10^{-13}$. The band-bottom term accounts for this. Since $\Theta$ scales as the square root of the height, $T(0,0)=\exp(-19.441\sqrt{7/2})=1.6\times10^{-16}$. With the estimate $K(0)\simeq T(E_F,0)/s=7.4\times10^{-10}$ eV, Eq.~(\ref{strip}) gives $-1.1\times10^{-13}$; with the full integral, $K(0)=8.0\times10^{-10}$ eV, it gives $-1.0\times10^{-13}$, the size of the gap.

With the barrier frozen, the deviation at 1 mV is $-2.31\times10^{-3}$, and at 0.1 mV it is ten times smaller. Using the Fermi-level slope in Eq.~(\ref{frozen}) predicts $-2.43\times10^{-3}$ at 1 mV; the slope is smaller for the electrons below the Fermi level.

The smallest voltages test arithmetic and are not measurable biases. At $10^{-17}$ V the stable current agrees with $GV$ to $3\times10^{-16}$. The direct formula for $N$, used with the same stable barrier, loses 52\% of the current on this energy grid. Here $v=3.9\times10^{-16}$, and for $a>4$ this is less than half the floating-point spacing, so $a-v$ rounds back to $a$ and the contribution vanishes. These electrons carry about 61\% of the current; the net loss is smaller because rounding at smaller $a$ happens to overestimate the rest. The direct barrier exponent fails separately: at this voltage it returns 0 instead of 19.441, which would make the film transparent.

\subsection{Cold cell and thermal tail}

At 77 K, $E_F/kT=753.5$, beyond the overflow limit, and the direct formula returns no number even at 0.1 V. The stable current is 1.276 A/cm$^2$, so warming from 77 to 300 K at fixed barrier parameters raises it by 2.4\%. For constant $s$ and $s\,kT\ll1$, thermal averaging multiplies the current by $1+s^2\langle\epsilon^2\rangle/2$, where $\epsilon$ is now energy relative to the Fermi level and $\langle\epsilon^2\rangle=\pi^2(kT)^2/3$ is its variance under $-df/d\epsilon$. The difference between the two temperatures is again 2.4\%.

At the barrier top at 300 K, $a=-77.4$. The stable supply at 0.1 V is $2.47\times10^{-34}$, while the direct formula returns zero. This tail is negligible in the present cell, but a separately reported thermionic current would be lost entirely.

\subsection{The model beside a real cell}

The mass mismatch breaks the assumption that $T$ depends only on $E$. If the lateral wave vector is conserved, the energy that controls decay becomes $E-\epsilon(m/m_{\rm ox}-1)$. At fixed total energy it falls with $\epsilon$ at the rate $m/m_{\rm ox}$ instead of 1, so the lateral integral shrinks by $m_{\rm ox}/m=0.2$; the $k$-space calculation gives a factor of 0.200 in $G$. The supply function survives this change. Take the decay energy $W=E-\epsilon(m/m_{\rm ox}-1)$ as the variable instead of $E$; the total energy is then $W+\epsilon m/m_{\rm ox}$, and for $W>0$ the integral over $\epsilon$ at fixed $W$ gives $(m_{\rm ox}/m)\,kT\,N$ with $E$ replaced by $W$. States with $W<0$ have a different lower limit in $\epsilon$, but their transmission is below $T(0,0)$ and they are negligible here. Taken separately, full wave matching at the interfaces multiplies $G$ by 3.4, and image-force lowering with a rough optical permittivity of 4 multiplies it by 5.5. The rough parameters weigh at least as much: lowering $m_{\rm ox}$ from 0.2 to $0.15\,m_0$ alone raises $G$ about 16 times, and a film 0.3 nm thinner raises it about 8 times. The absolute current is therefore illustrative and may be wrong by orders of magnitude.

Defects can matter more. For mid-film levels with equal coupling to both electrodes, total width $\Gamma$ and a flat areal density $D$ per unit energy, integrating the Lorentzian resonance gives $G_{\rm trap}=(2q^2/h)\,D\,\pi\Gamma/2$, with charging neglected. Setting the attempt energy to $\phi$ gives $\Gamma\simeq2\phi\sqrt T=2.4\times10^{-4}$ eV. Then $D\simeq4\times10^8$ cm$^{-2}$eV$^{-1}$ already matches the direct conductance. This is about one level per eV in a square of side 0.5 $\mu$m. The prefactor of $\Gamma$ depends on the shape of the trap: with wave matching at the electrodes applied to $\Gamma$ and the direct $G$ kept at its WKB value, a plane well lowers $D$ about fourfold and a point-like trap raises it nearly threefold. If the direct $G$ is also computed with wave matching and conserved lateral wave vector, it is about 0.7 of the WKB value, and both densities scale by that factor. Lattice relaxation around the trap, neglected here, can matter far more. In the classical limit at 300 K, a relaxation energy of 0.5 eV would raise the density needed by more than a hundredfold. The estimate of $D$ therefore applies only to levels with negligible relaxation; a film with more of these would carry mainly trap-assisted current. The field at 0.5 V is 1.7 MV/cm; a rough breakdown field of 5 MV/cm would be reached at 1.5 V. The example describes an unformed, trap-free film, not a cell with a conducting filament. The full numerical output follows.

\section*{Computed values}
\begin{verbatim}
Electrode Fermi energy: 5.0 eV
Barrier above Fermi level: 2.0 eV
Film thickness: 3.0 nm
Tunnelling mass: 0.2 m0
kT at 300 K: 0.025852 eV
kT at 77 K: 0.006635 eV
E_F/kT at 300 K: 193.4
E_F/kT at 77 K: 753.5
Largest exponent before overflow: 709.8
Max relative error of N, forward: 4.4e-16
Max relative error of N, reverse: 5.3e-14
WKB exponent at E_F, zero bias: 19.4411
WKB transmission at E_F, zero bias: 3.6046e-09
WKB exponent at 1e-17 V, stable: 19.4411
WKB exponent at 1e-17 V, naive: 0.0000
Conductance G at 300 K: 1.293797e+01 S/cm2
G from k-space integral: 1.293797e+01 S/cm2
J at 0.1 V from k-space integral: 1.306598e+00 A/cm2
Columns: V (V), J (A/cm2), J/(GV)-1 stable, same naive
5e-01  8.227352e+00  +2.718e-01  +2.718e-01
1e-01  1.306598e+00  +9.894e-03  +9.894e-03
1e-02  1.293925e-01  +9.856e-05  +9.856e-05
1e-03  1.293799e-02  +9.855e-07  +9.855e-07
1e-06  1.293797e-05  +8.864e-13  -7.817e-12
1e-09  1.293797e-08  +0.000e+00  -6.161e-09
1e-13  1.293797e-12  -3.331e-16  +1.532e-05
1e-17  1.293797e-16  -3.331e-16  -5.165e-01
Deviation ratio, 0.1 V to 0.01 V: 100.39
Frozen barrier, J/(GV)-1 at 1e-3 V: -2.314e-03
Frozen barrier, J/(GV)-1 at 1e-4 V: -2.317e-04
Mesh-halving relative shift of G: 1.1e-16
Mesh-halving relative shift of J(0.5 V): 0.0e+00
J at 0.1 V and 77 K, stable: 1.276450e+00 A/cm2
J at 0.1 V and 77 K, naive: nan A/cm2
N at barrier top, 0.1 V, 300 K, stable: 2.4678e-34
N at barrier top, 0.1 V, 300 K, naive: 0.0000e+00
G factor, lateral momentum conserved: 0.200
G factor, full wave matching: 3.366
Optical permittivity (rough): 4.0
Image lowering at mid-film: 0.0832 eV
G factor, image force: 5.46
Trap density matching G: 4.4e+08 1/(cm2 eV)
Field at 0.5 V: 1.67 MV/cm
Breakdown field (rough): 5.0 MV/cm
Bias at rough breakdown field: 1.50 V
\end{verbatim}
